# Band slopes of a Dirac electron in a periodic potential: verification in Python

```python
# Result under test: for H = c alpha.p + beta m c^2 + V(r), with V periodic and
# local, the band slope is grad_k E = hbar c <alpha>, so |slope| <= hbar c,
# strictly below for m > 0. At a degeneracy the slopes along n are eigenvalues
# of hbar c P (n.alpha) P, P being the projector on the degenerate level.
# Symbols: k Bloch wave vector (1/angstrom), E energy including rest energy (eV),
# alpha and beta Dirac matrices, HBAR_C in eV angstrom, REST = m c^2 in eV.
import numpy as np
from scipy import constants as sc

HBAR_C = sc.hbar * sc.c / sc.e * 1e10
REST = sc.m_e * sc.c**2 / sc.e
HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10

I2 = np.eye(2, dtype=complex)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.array([[1, 0], [0, -1]], dtype=complex)
ALPHA = [np.kron(SX, s) for s in (SX, SY, SZ)]
BETA = np.kron(SZ, I2)


def real_potential(coefficients):
    """Add the conjugate Fourier coefficients that make V(r) real."""
    full = dict(coefficients)
    for n, value in coefficients.items():
        full[tuple(-i for i in n)] = np.conj(value)
    return full


def wave_set(nx, nz):
    return np.array([(i, 0, j) for i in range(-nx, nx + 1)
                     for j in range(-nz, nz + 1)])


def bloch_matrix(model, k, rest=REST):
    """Plane-wave matrix of H_k; model = (integer waves, G lengths, V)."""
    waves, g_unit, potential = model
    q = waves * g_unit + np.asarray(k)
    v = np.array([[potential.get(tuple(int(t) for t in a - b), 0)
                   for b in waves] for a in waves], dtype=complex)
    h = np.kron(v, np.eye(4)) + np.kron(np.eye(len(waves)), rest * BETA)
    for i in range(3):
        h += np.kron(np.diag(HBAR_C * q[:, i]), ALPHA[i])
    return h


def doublet(model, k, order=0, rest=REST, target=None):
    """Energy of a positive-energy doublet; alpha_x,y,z and beta in it."""
    energy, vectors = np.linalg.eigh(bloch_matrix(model, k, rest))
    if target is None:
        first = len(energy) // 2 + 2 * order
        pick = np.array([first, first + 1])
    else:
        pick = np.argsort(abs(energy - target))[:2]
    w = vectors[:, pick]
    unit = np.eye(len(model[0]))
    blocks = np.array([w.conj().T @ np.kron(unit, a) @ w
                       for a in ALPHA + [BETA]])
    return energy[pick].mean(), blocks


def block_means(blocks):
    return np.array([np.trace(b).real / 2 for b in blocks])


def transfer_state(energy, samples, period, rest):
    """Real-space Bloch state in one dimension: tr/2, k > 0, mean alpha_x."""
    h = period / len(samples)
    m = I2.copy()
    history = []
    for v in samples:
        history.append(m)
        eps = energy - v
        q = np.sqrt(complex(eps**2 - rest**2)) / HBAR_C
        generator = (1j * eps * SX - rest * SY) / HBAR_C
        m = (np.cos(q * h) * I2 + h * np.sinc(q * h / np.pi) * generator) @ m
    values, vectors = np.linalg.eig(m)
    j = int(np.argmax(np.angle(values)))
    psi = np.array(history) @ vectors[:, j]
    mean = np.sum(psi.conj() * (psi @ SX.T)).real / np.sum(abs(psi)**2)
    return np.trace(m).real / 2, np.angle(values[j]) / period, mean


# --- Strong one-dimensional potential without inversion symmetry ---
period = 0.02
strength = 3e5
g = 2 * np.pi / period


def sliced_potential(slices):
    """Midpoint values of the smooth potential in equal slices of a period."""
    x = (np.arange(slices) + 0.5) * period / slices
    return strength * (np.cos(g * x) + 0.4 * np.sin(2 * g * x))


coarse, fine = 400, 8000
samples = sliced_potential(coarse)


def slope_and_mean(energy, rest):
    step = 20.0
    k_up = transfer_state(energy + step, samples, period, rest)[1]
    k_down = transfer_state(energy - step, samples, period, rest)[1]
    mean = transfer_state(energy, samples, period, rest)[2]
    return 2 * step / (k_up - k_down) / HBAR_C, mean


# Slope and mean belong to the same sliced potential, so coarse slices suffice.
slopes, means = [], []
for energy in np.linspace(3e5, 2e6, 40):
    if abs(transfer_state(energy, samples, period, REST)[0]) < 0.98:
        slope, mean = slope_and_mean(energy, REST)
        slopes.append(slope)
        means.append(mean)
slopes, means = np.array(slopes), np.array(means)
strong_error = np.max(abs(slopes - means))
assert len(slopes) >= 10
assert strong_error < 1e-4          # difference step and density quadrature
assert np.max(abs(slopes)) < 1

# Plane-wave energies must return the same k from the transfer matrix. The
# plane waves see the smooth potential, so this comparison needs fine slices:
# the slicing error in E is divided by the slope, which is small in a flat band.
strong_model = (wave_set(12, 0), np.array([g, 0, 0]), real_potential(
    {(1, 0, 0): strength / 2, (2, 0, 0): -0.2j * strength}))
phase_error = {coarse: 0.0, fine: 0.0}
for order in range(3):
    e_pw = doublet(strong_model, (0.3 * g, 0, 0), order)[0]
    for slices in phase_error:
        k_back = transfer_state(e_pw, sliced_potential(slices),
                                period, REST)[1]
        phase_error[slices] = max(phase_error[slices],
                                  abs(k_back - 0.3 * g) * period)
assert phase_error[fine] < 1e-4

# Massless electron along the modulation: the bound is reached.
massless_slope, massless_mean = slope_and_mean(7.3e5, 0.0)
assert abs(abs(massless_slope) - 1) < 1e-6
assert abs(massless_slope - massless_mean) < 1e-6

# --- Two-dimensional potential without inversion: degenerate slopes ---
g2 = REST / HBAR_C
plane_model = (wave_set(3, 3), np.array([g2, 0, g2]), real_potential({
    (1, 0, 0): 0.3 * REST * np.exp(0.4j),
    (0, 0, 1): 0.3 * REST * np.exp(0.9j),
    (1, 0, 1): 0.3 * REST * np.exp(-0.5j)}))
dk = 1e-5 * g2
e_plus = np.linalg.eigvalsh(bloch_matrix(plane_model, (dk, 0, 0)))
e_minus = np.linalg.eigvalsh(bloch_matrix(plane_model, (-dk, 0, 0)))
split_slopes, split_errors = [], []
for order in range(6):
    blocks = doublet(plane_model, (0, 0, 0), order)[1]
    predicted = np.linalg.eigvalsh(blocks[0])
    low = len(e_plus) // 2 + 2 * order
    measured = (e_plus[low + 1] - e_minus[low]) / (2 * dk * HBAR_C)
    split_slopes.append(measured)
    split_errors.append(abs(predicted[1] - measured))
    assert abs(predicted[0] + predicted[1]) < 1e-8
assert max(split_errors) < 1e-5
assert max(split_slopes) > 1e-4     # the degeneracy really splits linearly

k_start = np.array([0.11, 0, 0.07]) * g2
k_shift = np.array([0.30, 0, 0.22]) * g2
e_start = np.linalg.eigvalsh(bloch_matrix(plane_model, k_start))
e_end = np.linalg.eigvalsh(bloch_matrix(plane_model, k_start + k_shift))
finite_ratio = np.max(abs(e_end - e_start)) / HBAR_C / np.linalg.norm(k_shift)
assert finite_ratio < 1

# --- Fast electron along crystal planes: rough silicon-like inputs ---
kinetic = 300000.0
spacing = 1.9
mean_v, v1, v2 = -12.0, -5.0, -2.0
G = 2 * np.pi / spacing
kz = np.sqrt(kinetic * (kinetic + 2 * REST)) / HBAR_C
kx = G / 4


def crystal(u_rms=0.0):
    damp = [np.exp(-(n * G * u_rms)**2 / 2) for n in (1, 2)]
    return (wave_set(8, 0), np.array([G, 0, 0]), real_potential({
        (0, 0, 0): mean_v, (1, 0, 0): v1 * damp[0], (2, 0, 0): v2 * damp[1]}))


beam_model = crystal()
k_beam = np.array([kx, 0, kz])
bands = []
for order in range(2):
    energy, blocks = doublet(beam_model, k_beam, order)
    mean = block_means(blocks)
    for value, block in zip(mean, blocks):
        assert np.max(abs(block - value * np.eye(2))) < 1e-7
    step = 2e-3
    fd = []
    for axis in range(3):
        shift = np.zeros(3)
        shift[axis] = step
        fd.append((doublet(beam_model, k_beam + shift, order)[0]
                   - doublet(beam_model, k_beam - shift, order)[0]) / (2 * step))
    fd = np.array(fd)
    assert np.max(abs(fd - HBAR_C * mean[:3])) < 1e-4   # eV angstrom
    beta_fd = (doublet(beam_model, k_beam, order, REST + 1)[0]
               - doublet(beam_model, k_beam, order, REST - 1)[0]) / 2
    assert abs(beta_fd - mean[3]) < 1e-7
    speed = np.linalg.norm(mean[:3])
    assert speed < 1 and np.sum(mean**2) <= 1 + 1e-12
    bands.append((energy, mean, fd, speed))

edge = np.array([G / 2, 0, kz])
edge_low, edge_blocks = doublet(beam_model, edge, 0)
edge_high = doublet(beam_model, edge, 1)[0]
gap = edge_high - edge_low
edge_velocity = block_means(edge_blocks)[0]
assert abs(edge_velocity) < 1e-7 < abs(bands[0][1][0])

free_speed = HBAR_C * kz / (kinetic + REST)
schrodinger_speed = np.sqrt(2 * kinetic / REST)
momentum_ratio = HBAR_C * kz / REST
assert schrodinger_speed > 1 and momentum_ratio > 1

# --- Effects left out of the planar model ---
inelastic_path = 1500.0
width = HBAR_C * bands[0][3] / inelastic_path
u_rms = 0.08
thermal_mean = block_means(doublet(crystal(u_rms), k_beam, 0)[1])
thermal_change = 100 * (thermal_mean[0] / bands[0][1][0] - 1)
beam_period = 3.8
corrugated = dict(beam_model[2])
corrugated.update(real_potential({(1, 0, 1): v1, (1, 0, -1): v1}))
corrugated_model = (wave_set(5, 1),
                    np.array([G, 0, 2 * np.pi / beam_period]), corrugated)
corr_mean = block_means(doublet(corrugated_model, k_beam,
                                target=bands[0][0])[1])
corr_change = 100 * (corr_mean[0] / bands[0][1][0] - 1)
corr_speed_change = np.linalg.norm(corr_mean[:3]) - bands[0][3]
thermal_speed_change = np.linalg.norm(thermal_mean[:3]) - bands[0][3]
assert np.linalg.norm(corr_mean[:3]) < 1

print(f"hbar c = {HBAR_C:.3f} eV angstrom")
print(f"hbar c = {HBAR_C / HARTREE / BOHR:.3f} hartree bohr")
print(f"electron rest energy = {REST:.1f} eV")
print("STRONG 1D POTENTIAL, transfer matrix")
print(f"period = {period:.3f} angstrom; cosine amplitude = {strength:.0f} eV")
print(f"second-harmonic sine amplitude = {0.4 * strength:.0f} eV")
print(f"in-band energies tested = {len(slopes)}")
print(f"largest |slope|/(hbar c) at these energies = {np.max(abs(slopes)):.5f}")
print(f"largest slope/(hbar c) minus mean alpha = {strong_error:.1e}")
for slices, error in phase_error.items():
    print(f"plane-wave check, {slices} slices: k*period error = {error:.1e} rad")
print(f"massless |slope|/(hbar c) = {abs(massless_slope):.8f}")
print("2D POTENTIAL WITHOUT INVERSION")
print(f"largest split x slope/(hbar c) at k=0, this basis = +/-{max(split_slopes):.5f}")
print(f"largest error of degenerate rule = {max(split_errors):.1e}")
print(f"largest |Delta E|/(hbar c |Delta k|), this basis = {finite_ratio:.5f}")
print("FAST ELECTRON ALONG PLANES (rough silicon-like inputs)")
print(f"beam kinetic energy in vacuum = {kinetic:.0f} eV")
print(f"plane spacing = {spacing:.2f} angstrom")
print(f"V Fourier coefficients 0,1,2 = {mean_v:.1f}, {v1:.1f}, {v2:.1f} eV")
print(f"reciprocal period G = {G:.4f} 1/angstrom")
print(f"kx = G/4 = {kx:.4f} 1/angstrom; kz = {kz:.3f} 1/angstrom")
for number, (energy, mean, fd, speed) in enumerate(bands, 1):
    print(f"band {number}: E minus vacuum beam energy = "
          f"{energy - kinetic - REST:.3f} eV")
    print(f"band {number}: slope x, z = {fd[0]:.4f}, {fd[2]:.3f} eV angstrom")
    print(f"band {number}: mean alpha x, z = {mean[0]:.6f}, {mean[2]:.6f}")
    print(f"band {number}: speed/c = {speed:.6f}; mean beta = {mean[3]:.6f}")
    print(f"band {number}: 1 - |alpha|^2 - beta^2 = {1-np.sum(mean**2):.2e}")
print(f"band 1 slope z = {bands[0][2][2] / HARTREE / BOHR:.3f} hartree bohr")
print(f"gap at kx = G/2 = {gap:.3f} eV")
print(f"band 1 |vx|/c at kx = G/2 = {abs(edge_velocity):.1e}")
print(f"free Dirac speed/c at the beam energy = {free_speed:.6f}")
print(f"Schrodinger speed/c, same kinetic energy = {schrodinger_speed:.4f}")
print(f"hbar kz/(m c) = {momentum_ratio:.4f}")
print("NEGLECTED EFFECTS (rough inputs)")
print(f"inelastic mean free path = {inelastic_path:.0f} angstrom")
print(f"inelastic level width = {width:.3f} eV; width/gap = {width / gap:.3f}")
print(f"rms thermal displacement = {u_rms:.2f} angstrom")
print(f"thermal change of band 1 vx = {thermal_change:.2f} percent")
print(f"thermal change of band 1 speed/c = {thermal_speed_change:.1e}")
print(f"potential period along beam = {beam_period:.1f} angstrom")
print(f"added mixed-harmonic coefficient = {v1:.1f} eV")
print(f"its change of band 1 vx = {corr_change:.4f} percent")
print(f"its change of band 1 speed/c = {corr_speed_change:.1e}")
print("done: every assertion held")
```

Running it gives:

```
hbar c = 1973.270 eV angstrom
hbar c = 137.036 hartree bohr
electron rest energy = 510999.0 eV
STRONG 1D POTENTIAL, transfer matrix
period = 0.020 angstrom; cosine amplitude = 300000 eV
second-harmonic sine amplitude = 120000 eV
in-band energies tested = 25
largest |slope|/(hbar c) at these energies = 0.96519
largest slope/(hbar c) minus mean alpha = 6.3e-07
plane-wave check, 400 slices: k*period error = 1.9e-04 rad
plane-wave check, 8000 slices: k*period error = 4.7e-07 rad
massless |slope|/(hbar c) = 1.00000000
2D POTENTIAL WITHOUT INVERSION
largest split x slope/(hbar c) at k=0, this basis = +/-0.23649
largest error of degenerate rule = 3.0e-10
largest |Delta E|/(hbar c |Delta k|), this basis = 0.95839
FAST ELECTRON ALONG PLANES (rough silicon-like inputs)
beam kinetic energy in vacuum = 300000 eV
plane spacing = 1.90 angstrom
V Fourier coefficients 0,1,2 = -12.0, -5.0, -2.0 eV
reciprocal period G = 3.3069 1/angstrom
kx = G/4 = 0.8267 1/angstrom; kz = 319.146 1/angstrom
band 1: E minus vacuum beam energy = -12.941 eV
band 1: slope x, z = 2.4741, 1532.287 eV angstrom
band 1: mean alpha x, z = 0.001254, 0.776522
band 1: speed/c = 0.776523; mean beta = 0.630083
band 1: 1 - |alpha|^2 - beta^2 = 8.08e-06
band 2: E minus vacuum beam energy = 4.164 eV
band 2: slope x, z = -10.2002, 1532.269 eV angstrom
band 2: mean alpha x, z = -0.005169, 0.776512
band 2: speed/c = 0.776530; mean beta = 0.630075
band 2: 1 - |alpha|^2 - beta^2 = 6.82e-06
band 1 slope z = 106.411 hartree bohr
gap at kx = G/2 = 10.657 eV
band 1 |vx|/c at kx = G/2 = 5.7e-14
free Dirac speed/c at the beam energy = 0.776525
Schrodinger speed/c, same kinetic energy = 1.0836
hbar kz/(m c) = 1.2324
NEGLECTED EFFECTS (rough inputs)
inelastic mean free path = 1500 angstrom
inelastic level width = 1.022 eV; width/gap = 0.096
rms thermal displacement = 0.08 angstrom
thermal change of band 1 vx = 3.39 percent
thermal change of band 1 speed/c = 2.4e-07
potential period along beam = 3.8 angstrom
added mixed-harmonic coefficient = -5.0 eV
its change of band 1 vx = -0.0005 percent
its change of band 1 speed/c = -1.1e-09
done: every assertion held
```
